# Entropic repulsion of a surface step between two fixed neighbours: a program that tests the result

```python
"""
Wandering surface step between two fixed straight neighbours.
Result under test: the step behaves as a particle in a box of width W = 2L,
    P(x) = sin^2(pi x / 2L) / L
    F    = pi^2 (kT)^2 / (8 B L^2)     free energy of confinement per length
Symbols: L mean terrace width, B step stiffness (eV/nm), kT thermal energy,
a lattice spacing, e_kink kink energy, q = exp(-e_kink/kT).
Independent road: transfer matrix of a discrete step whose neighbouring
columns differ by n cells with weight q^|n|.
Units: eV, nm, K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import unitary_group

kB = const.k / const.e
a = 0.39
T = 1300.0
e_kink = 0.25
cells = 100                      # distance between the fixed neighbours, in a
kT = kB * T
W = cells * a
L = W / 2


def stiffness(energy, temp):
    t = kB * temp
    return 2 * t / a * np.sinh(energy / (2 * t))**2


def box_free_energy(width, energy=e_kink, temp=T):
    return np.pi**2 * (kB * temp)**2 / (2 * stiffness(energy, temp) * width**2)


def transfer(n_cells, temp=T, elastic=0.0):
    """Transfer matrix on allowed sites, divided by the free-step eigenvalue."""
    t = kB * temp
    q_t = np.exp(-e_kink / t)
    i = np.arange(1, n_cells)
    M = q_t**np.abs(i[:, None] - i[None, :]) * (1 - q_t) / (1 + q_t)
    x = i * a
    V = elastic * (1 / x**2 + 1 / (n_cells * a - x)**2)
    half = np.exp(-V * a / (2 * t))
    return half[:, None] * M * half[None, :], x, V


def lattice_solution(n_cells, temp=T, elastic=0.0):
    M, x, V = transfer(n_cells, temp, elastic)
    lam, vec = np.linalg.eigh(M)
    return -kB * temp / a * np.log(lam[-1]), lam, vec[:, -1]**2, x, V


def variance(x, p):
    p = p / p.sum()
    m = (p * x).sum()
    return (p * (x - m)**2).sum()


# Stiffness from the kink statistics, by explicit sum
q = np.exp(-e_kink / kT)
n = np.arange(-60, 61)
weights = q**np.abs(n)
n2 = (weights * n**2).sum() / weights.sum()
B = stiffness(e_kink, T)
assert abs(kT / (a * n2) / B - 1) < 1e-10

# Free energy: lattice against box, error must fall as 1/L
F = box_free_energy(W)
F_lat, lam, p_lat, x, _ = lattice_solution(cells)
errors = []
for m in (cells, 2 * cells, 4 * cells):
    errors.append(lattice_solution(m)[0] / box_free_energy(m * a) - 1)
assert abs(errors[0]) < 0.01
assert abs(errors[0] / errors[1] - 2) < 0.15
assert abs(errors[1] / errors[2] - 2) < 0.15
wall_shift = a * q / (1 - q)
assert abs(F_lat / box_free_energy(W + 2 * wall_shift) - 1) < 5e-4

# Correlation length
xi = 8 * B * L**2 / (3 * np.pi**2 * kT)
xi_lat = a / np.log(lam[-1] / lam[-2])
assert abs(xi_lat / xi - 1) < 0.01
assert abs(F * xi / kT - 1 / 3) < 1e-10

# Distributions in a long step: start pinned off centre, other end free
M0, _, _ = transfer(cells)
M0 = M0 / lam[-1]
P_half = np.linalg.matrix_power(M0, int(10 * xi / a))
start = cells // 4 - 1
p_mid = P_half[:, start] * P_half.sum(axis=1)
p_mid /= p_mid.sum() * a
p_end = (P_half @ P_half)[:, start]
p_end /= p_end.sum() * a
dev_mid = np.max(np.abs(p_mid * L - np.sin(np.pi * x / W)**2))
dev_end = np.max(np.abs(p_end * L - np.pi / 4 * np.sin(np.pi * x / W)))
assert dev_mid < 0.01 and dev_end < 0.01

# Variance: quadrature, closed form, lattice
var_box = quad(lambda u: (u - 1)**2 * np.sin(np.pi * u / 2)**2, 0, 2)[0]
assert abs(var_box - (1 / 3 - 2 / np.pi**2)) < 1e-10
var_lat = variance(x, p_mid) / L**2
assert abs(var_lat / var_box - 1) < 0.01
close = 2 * quad(lambda u: np.sin(np.pi * u / 2)**2, 0, 0.5)[0]

# Force on a neighbour: move one neighbour by one cell each way
force = np.pi**2 * kT**2 / (B * W**3)
force_lat = (lattice_solution(cells - 1)[0]
             - lattice_solution(cells + 1)[0]) / (2 * a)
assert abs(force_lat / force - 1) < 0.015

# Energy and entropy parts, from the temperature derivative on the lattice
dT = 1.0
S_lat = -(lattice_solution(cells, T + dT)[0]
          - lattice_solution(cells, T - dT)[0]) / (2 * dT)
U_lat = F_lat + T * S_lat
U = -F * (e_kink / kT) / np.tanh(e_kink / (2 * kT))
assert abs((U_lat / F_lat) / (U / F) - 1) < 0.01
assert U_lat < 0 and -T * S_lat > F_lat

# Non-crossing steps as free fermions: two steps in a box of unit width
g = 50
h = 1 / (g + 1)
index = {}
for i in range(g):
    for j in range(i + 1, g):
        index[(i, j)] = len(index)
H = np.zeros((len(index), len(index)))
for (i, j), r in index.items():
    H[r, r] = 2 / h**2
    for nb in ((i + 1, j), (i - 1, j), (i, j + 1), (i, j - 1)):
        if nb in index:
            H[r, index[nb]] = -0.5 / h**2
two_steps = np.linalg.eigvalsh(H)[0]
assert abs(two_steps / (np.pi**2 / 2 * (1 + 4)) - 1) < 0.005

# Many free steps on a ring with unit mean spacing
N = 2001
k = 2 * np.pi * np.arange(-(N // 2), N // 2 + 1) / N
coef_all = np.mean(k**2 / 2)
assert abs(coef_all - np.pi**2 / 6) < 1e-5
ratio_all = coef_all / (np.pi**2 / 8)


def empty_probability(s, order=30):
    u, w = np.polynomial.legendre.leggauss(order)
    u, w = s * (u + 1) / 2, s * w / 2
    K = np.sinc(u[:, None] - u[None, :])
    r = np.sqrt(w)
    return np.linalg.det(np.eye(order) - r[:, None] * K * r[None, :])


var_all = 2 * quad(empty_probability, 0, 6)[0] - 1
size = 30
gaps = []
for U_mat in unitary_group.rvs(size, size=400, random_state=1):
    ang = np.sort(np.angle(np.linalg.eigvals(U_mat)))
    gaps.append(np.diff(np.append(ang, ang[0] + 2 * np.pi)))
var_sampled = np.var(np.array(gaps) * size / (2 * np.pi))
assert abs(var_sampled - var_all) < 0.01

# Elastic repulsion A/d^2 from each neighbour, order-of-magnitude A
stress = 1.0                     # N/m
young = 250e9                    # Pa
A = (stress * a * 1e-9)**2 / young / const.e / 1e-9
F_el, _, p_el, _, V_el = lattice_solution(cells, elastic=A)
assert F_lat + V_el.min() <= F_el <= F_lat + (p_lat * V_el).sum()
F_el2 = lattice_solution(2 * cells, elastic=A)[0]
assert abs(4 * F_el2 / F_el - 1) < 0.02
var_el = variance(x, p_el) / L**2

# Finite length: step pinned at the box centre at both ends
length = 2000.0
half_cols = int(round(length / 2 / a))
p_fin = np.linalg.matrix_power(M0, half_cols)[:, cells // 2 - 1]**2
var_fin = variance(x, p_fin) / L**2

# Step off the atomic row: one forced kink per ten columns
tilt = 0.1


def biased(eta):
    w = weights * np.exp(eta * n)
    w = w / w.sum()
    m = (w * n).sum()
    return m, (w * (n - m)**2).sum()


eta0 = brentq(lambda s: biased(s)[0] - tilt, 0, 1.5)
var_tilt = biased(eta0)[1]
cols = 400
jump = np.arange(-12, 13)
kernel = q**np.abs(jump)
kernel /= kernel.sum()
walk = np.array([1.0])
for _ in range(cols // 2):
    walk = np.convolve(walk, kernel)
reach = (len(walk) - 1) // 2
target = int(round(cols * tilt))
pos = np.arange(target - reach, reach + 1)
bridge = walk[pos + reach] * walk[target - pos + reach]
assert abs(variance(pos, bridge) / (cols / 4 * var_tilt) - 1) < 0.02

print(f"Cell and step height a: {a:.2f} nm")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Kink energy: {e_kink:.2f} eV")
print(f"Mean terrace width L: {L:.2f} nm ({cells // 2} cells)")
print(f"Box width W = 2L: {W:.2f} nm")
print(f"Miscut angle: {np.degrees(np.arctan(a / L)):.2f} degrees")
print(f"Kink weight q: {q:.4f}")
print(f"Mean square jump <n^2>: {n2:.4f} cells^2")
print(f"Stiffness B: {B:.3f} eV/nm")
print(f"Variance / L^2, box: {var_box:.4f}")
print(f"Variance / L^2, lattice: {var_lat:.4f}")
print(f"Rms wandering, box: {np.sqrt(var_box) * L:.2f} nm")
print(f"Probability within L/2 of a neighbour: {close:.4f}")
print(f"Largest deviation of L*P, interior: {dev_mid:.4f}")
print(f"Largest deviation of L*P, free end: {dev_end:.4f}")
print(f"Coefficient F*L^2: {F * L**2:.5f} eV nm")
print(f"Free energy F, box: {F * 1e6:.2f} meV/um")
print(f"Free energy F, box, SI: {F * const.e * 1e9:.3e} J/m")
print(f"Free energy F, lattice: {F_lat * 1e6:.2f} meV/um")
for m, err in zip((1, 2, 4), errors):
    print(f"Lattice minus box, terrace {m}L: {100 * err:.3f} %")
print(f"Wall shift a*q/(1-q): {wall_shift:.4f} nm")
print(f"Force per length, box: {force * 1e6:.3f} ueV/nm^2")
print(f"Force per length, lattice: {force_lat * 1e6:.3f} ueV/nm^2")
print(f"Correlation length, box: {xi:.0f} nm")
print(f"Correlation length, lattice: {xi_lat:.0f} nm")
print(f"Energy part U/F, formula: {U / F:.3f}")
print(f"Energy part U/F, lattice: {U_lat / F_lat:.3f}")
print(f"Entropy part -TS/F, lattice: {-T * S_lat / F_lat:.3f}")
print(f"Two steps, unit box, grid: {two_steps:.3f} (kT)^2/(B W^2)")
print(f"Two steps, fermion value: {5 * np.pi**2 / 2:.3f} (kT)^2/(B W^2)")
print(f"All steps free, F ratio to fixed: {ratio_all:.4f}")
print(f"All steps free, gap variance / L^2: {var_all:.4f}")
print(f"Same, sampled: {var_sampled:.4f}")
print(f"Surface stress: {stress:.1f} N/m")
print(f"Young's modulus: {young / 1e9:.0f} GPa")
print(f"Elastic coefficient A: {A:.5f} eV nm")
print(f"Elastic energy, straight centred step: {2e6 * A / L**2:.2f} meV/um")
print(f"F with elastic term, lattice: {F_el * 1e6:.2f} meV/um")
print(f"Same, ratio to lattice F without it: {F_el / F_lat:.3f}")
print(f"Elastic case, 4F(2L)/F(L): {4 * F_el2 / F_el:.4f}")
print(f"Variance / L^2 with elastic term: {var_el:.4f}")
print(f"Length of pinned step: {length:.0f} nm")
print(f"Variance / L^2 at its middle: {var_fin:.4f}")
print(f"Tilt off the row: {np.degrees(np.arctan(tilt)):.2f} degrees")
print(f"Jump variance, tilted / aligned: {var_tilt / n2:.3f}")
for e_alt in (0.20, 0.30):
    print(f"Stiffness, kink energy {e_alt:.2f} eV: "
          f"{stiffness(e_alt, T):.3f} eV/nm")
    print(f"F, kink energy {e_alt:.2f} eV: "
          f"{box_free_energy(W, e_alt) * 1e6:.2f} meV/um")
print("ALL CHECKS PASSED")
```

It prints:

```
Cell and step height a: 0.39 nm
Temperature: 1300 K
Thermal energy kT: 0.1120 eV
Kink energy: 0.25 eV
Mean terrace width L: 19.50 nm (50 cells)
Box width W = 2L: 39.00 nm
Miscut angle: 1.15 degrees
Kink weight q: 0.1074
Mean square jump <n^2>: 0.2695 cells^2
Stiffness B: 1.066 eV/nm
Variance / L^2, box: 0.1307
Variance / L^2, lattice: 0.1313
Rms wandering, box: 7.05 nm
Probability within L/2 of a neighbour: 0.1817
Largest deviation of L*P, interior: 0.0024
Largest deviation of L*P, free end: 0.0028
Coefficient F*L^2: 0.01452 eV nm
Free energy F, box: 38.19 meV/um
Free energy F, box, SI: 6.119e-15 J/m
Free energy F, lattice: 38.01 meV/um
Lattice minus box, terrace 1L: -0.494 %
Lattice minus box, terrace 2L: -0.244 %
Lattice minus box, terrace 4L: -0.121 %
Wall shift a*q/(1-q): 0.0469 nm
Force per length, box: 1.959 ueV/nm^2
Force per length, lattice: 1.944 ueV/nm^2
Correlation length, box: 978 nm
Correlation length, lattice: 983 nm
Energy part U/F, formula: -2.768
Energy part U/F, lattice: -2.756
Entropy part -TS/F, lattice: 3.756
Two steps, unit box, grid: 24.647 (kT)^2/(B W^2)
Two steps, fermion value: 24.674 (kT)^2/(B W^2)
All steps free, F ratio to fixed: 1.3333
All steps free, gap variance / L^2: 0.1800
Same, sampled: 0.1777
Surface stress: 1.0 N/m
Young's modulus: 250 GPa
Elastic coefficient A: 0.00380 eV nm
Elastic energy, straight centred step: 19.97 meV/um
F with elastic term, lattice: 75.07 meV/um
Same, ratio to lattice F without it: 1.975
Elastic case, 4F(2L)/F(L): 1.0004
Variance / L^2 with elastic term: 0.1022
Length of pinned step: 2000 nm
Variance / L^2 at its middle: 0.1119
Tilt off the row: 5.71 degrees
Jump variance, tilted / aligned: 1.120
Stiffness, kink energy 0.20 eV: 0.593 eV/nm
F, kink energy 0.20 eV: 68.66 meV/um
Stiffness, kink energy 0.30 eV: 1.813 eV/nm
F, kink energy 0.30 eV: 22.46 meV/um
ALL CHECKS PASSED
```
